# Indium Segregation Conserves a Quantum Well's Content but Shifts Its Centroid

Suppose an InGaAs quantum well is grown in GaAs by opening the indium shutter for 25 atomic layers, and the composition is then measured layer by layer. If 80 % of the indium in each top layer escapes upwards into the next one, the 25 intended layers contain 16 % less indium than was supplied. A grower who reads this as evaporation and raises the indium flux will put too much indium into the structure, because the missing indium lies just above the well: restoring the content of the 25 layers takes a supplied indium fraction 19 % higher, which for a nominal fraction of 0.15 at fixed gallium flux means 23 % more indium flux. The peak composition then rises by 19 %, and the total by 19 % if the shutter is still closed after 25 layers, or by 23 % if the shutter time is kept. A grower who trusts the shutter times will also misplace the well: its indium is centred more than a nanometre closer to the surface than planned. Both errors are avoided by knowing what segregation conserves and how far it carries the indium.

Number the (001) cation layers $n=1,2,\dots,L$ from the bottom of the well towards the surface. One cation layer is called a monolayer (ML), and an indium content of 1 ML is the amount that would fill one layer. Let $f_n$ be the indium fraction supplied with layer $n$, the rest being gallium. For a rectangular well of $N$ layers under a cap of $M$ layers, $f_n=x_0$ for $n\le N$, $f_n=0$ above, and $L=N+M$. The algebra counts layers, so no physical constant enters it until lengths are needed.

The model of segregation is an exchange. When layer $n+1$ arrives, a fraction $R$ of the indium in layer $n$ changes places with gallium atoms of layer $n+1$. The fraction $R$ is the same for every layer, with $0\le R<1$. After the exchange layer $n$ is buried and frozen, and no indium leaves the crystal. Each exchange swaps one indium atom for one gallium atom, so it conserves the number of sites in each layer and the number of atoms of each species.

Let $y_n$ be the indium fraction of layer $n$ while it is the top layer, after it has received indium from below and before layer $n+1$ arrives. It holds the supplied indium and the indium that has moved up:

$$y_n=f_n+R\,y_{n-1},\qquad y_0=0. \tag{1}$$

When the next layer arrives, the fraction $R$ leaves and the rest is frozen in. The last layer is never covered and keeps everything. The final composition is therefore

$$x_n=(1-R)\,y_n\quad(n<L),\qquad x_L=y_L. \tag{2}$$

The exchange needs partners. The arriving layer $n+1$ brings $1-f_{n+1}$ of gallium, and $Ry_n$ of it must be available, so $Ry_n\le 1-f_{n+1}$. By equation (1) this is the condition $y_{n+1}\le1$: no top layer may be required to hold more indium than it has sites. It is assumed until the case of its failure is treated below.

Repeated use of equation (1) gives $y_n=f_n+Rf_{n-1}+R^2f_{n-2}+\dots+R^{n-1}f_1$. For the rectangular well, with $n\le N$, this is a finite geometric sum,

$$y_n=x_0\left(1+R+\dots+R^{n-1}\right)=x_0\,\frac{1-R^n}{1-R}. \tag{3}$$

In the cap nothing is supplied, and each step multiplies the top-layer indium by $R$, so $y_n=R^{\,n-N}y_N$ for $n>N$. Multiplication by $1-R$ gives the buried profile:

$$x_n=x_0(1-R^n)\quad(n\le N),\qquad x_n=x_0(1-R^N)R^{\,n-N}\quad(N<n<L). \tag{4}$$

The lower edge of the well is softened because the first layers give up indium before the top layer has been charged. The upper edge acquires a tail because the charged top layer empties gradually.

The total content follows without the profile. Let $T=\sum_{n=1}^{L}f_n$ be the supplied total. From equation (2),

$$\sum_{n=1}^{L}x_n=\sum_{n=1}^{L}y_n-R\sum_{n=1}^{L-1}y_n. \tag{5}$$

In the last sum put $n=m-1$, so that it becomes $\sum_{m=2}^{L}y_{m-1}$; the term $m=1$ may be added because $y_0=0$. Then

$$\sum_{n=1}^{L}x_n=\sum_{n=1}^{L}\left(y_n-Ry_{n-1}\right)=\sum_{n=1}^{L}f_n=T. \tag{6}$$

The total is conserved for any cap, provided that the top layer is counted. For the rectangular well $T=Nx_0$.

The centroid is the mean layer number of the indium, $\bar n_x=\sum_n n\,x_n/T$ after segregation and $\bar n_f=\sum_n n f_n/T$ as supplied. The same two relations give

$$\sum_{n=1}^{L}n\,x_n=\sum_{n=1}^{L}n\,y_n-R\sum_{n=1}^{L-1}n\,y_n,$$

$$\sum_{n=1}^{L}n f_n=\sum_{n=1}^{L}n\,y_n-R\sum_{n=1}^{L}n\,y_{n-1}=\sum_{n=1}^{L}n\,y_n-R\sum_{n=1}^{L-1}(n+1)\,y_n.$$

In the last step the summation index was lowered by one. On subtraction the first sums cancel, and $(n+1)-n=1$ remains:

$$\bar n_x-\bar n_f=\frac1T\sum_{n=1}^{L-1}R\,y_n. \tag{7}$$

Here $Ry_n$ is the amount of indium lifted from layer $n$ to layer $n+1$. Each lift raises an atom by one layer, so the shift of the centroid is the number of lifts per indium atom.

The number of lifts is fixed by conservation. Since $x_n=(1-R)y_n$ in the buried layers, and these hold all the indium except $y_L$,

$$(1-R)\sum_{n=1}^{L-1}y_n=T-y_L.$$

Substitution in equation (7) gives the shift for any supply and any cap:

$$\bar n_x-\bar n_f=\frac{R}{1-R}\left(1-\frac{y_L}{T}\right). \tag{8}$$

For a thick cap $y_L=R^My_N$ tends to zero, and

$$\bar n_x-\bar n_f\;\to\;\frac{R}{1-R}. \tag{9}$$

Neither the width of the well, nor its composition, nor the shape of the supply appears in this limit. For the rectangular well under a finite cap, equation (3) gives the correction in equation (8) as

$$\frac{y_L}{T}=\frac{R^M(1-R^N)}{N(1-R)}. \tag{10}$$

The profile shows the same shift in another way. Under a very thick cap, equation (4) can be written for $n>N$ as $x_n=x_0R^{\,n-N}-x_0R^n$. Compared with the supply, the final profile therefore lacks $x_0R^n$ in every layer $n\ge1$ and has an additional $x_0R^{\,n-N}$ in every layer $n>N$. These are the same geometric distribution, displaced by $N$ layers. Its content is $x_0R/(1-R)$, so the first moment grows by $Nx_0R/(1-R)$, and division by $T=Nx_0$ returns equation (9). The displacement $N$ and the total $Nx_0$ both grow with the width of the well, so the width cancels. This compares two profiles and does not trace single atoms, whose mean rise is the same in a narrow well and a wide one.

The limit $R\to1$ needs care, since $R/(1-R)$ diverges while no atom can rise beyond the surface. At $R=1$ equation (1) gives $y_n=\sum_{k\le n}f_k$. In equation (7) each $f_k$ is then counted once for every $n$ from $k$ to $L-1$, which is $L-k$ times, and the shift is $L-\bar n_f$. All the indium floats on the surface, which the site condition permits if $T\le1$. The thick-cap result thus requires the top layer to hold a small share of the indium, $y_L/T\ll1$. A small $R^M$ is sufficient for this; by equation (10) a wide well with $N(1-R)\gg1$ also meets it, even without a cap. For a given well the cap needed grows as $R$ approaches one.

The history of a single atom gives the broadening as well. Under a thick cap an atom is lifted $j$ times and then buried with probability $p_j=(1-R)R^j$. Differentiating $\sum_jR^j=1/(1-R)$ once and twice with respect to $R$, and multiplying by $R$ and $R^2$, gives

$$\sum_j jR^j=\frac{R}{(1-R)^2},\qquad \sum_j j(j-1)R^j=\frac{2R^2}{(1-R)^3}.$$

After multiplication by $1-R$, the mean rise is $\mu=R/(1-R)$ and the mean of $j(j-1)$ is $2\mu^2$. The variance is

$$\langle j^2\rangle-\mu^2=2\mu^2+\mu-\mu^2=\mu(\mu+1)=\frac{R}{(1-R)^2}, \tag{11}$$

because $\mu+1=1/(1-R)$. The final layer number is the starting layer plus $j$, and the distribution of $j$ does not depend on the starting layer. The variance (11) therefore adds to that of the supply.

Layer numbers must be turned into lengths with some care, since a layer containing indium is thicker than one of GaAs. Let $a_0$ be the lattice constant of GaAs and $a(x)$ that of the unstrained alloy. In a coherent film the in-plane strain is $\epsilon_\parallel=(a_0-a)/a$. The surface is free of normal stress, so $C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0$, where $C_{11}$ and $C_{12}$ are the elastic constants. The lattice constant along the growth direction is then

$$a_\perp=a(1+\epsilon_\perp)=a+\frac{2C_{12}}{C_{11}}(a-a_0)=a_0+\left(1+\frac{2C_{12}}{C_{11}}\right)(a-a_0).$$

If $a$ is linear in composition and the elastic ratio is that of GaAs, the layer thickness is $d_n=d_0(1+\kappa x_n)$, with $d_0=a_0/2$ and

$$\kappa=\left(1+\frac{2C_{12}}{C_{11}}\right)\frac{a_{\rm InAs}-a_0}{a_0}. \tag{12}$$

The middle of layer $n$ lies at height $z_n=d_0\left(n-\tfrac12\right)+d_0\kappa\left(\sum_{m<n}x_m+\tfrac12x_n\right)$ above the bottom of the well. Weighting the second bracket with $x_n$ and summing gives

$$\sum_n x_n\sum_{m<n}x_m+\frac12\sum_nx_n^2=\frac12\Big(\sum_nx_n\Big)^2=\frac{T^2}{2},$$

since the square of the sum contains each pair $m<n$ twice and each $x_n^2$ once. After division by $T$, the centroid height is

$$\bar z=d_0\left(\bar n-\tfrac12\right)+\tfrac12d_0\kappa T. \tag{13}$$

The dilation term depends on the total alone, which segregation conserves. It cancels from the shift, which under a thick cap is $d_0R/(1-R)$, with the layer thickness of GaAs and not that of the alloy.

The worked example takes $x_0=0.15$, $N=25$, $R=0.80$ and $M=100$. With the rough value $a_0=0.5653$ nm, $d_0=0.28265$ nm, and the nominal well is $25d_0=7.07$ nm wide when counted in GaAs layer thicknesses, or 7.21 nm with the strain dilation evaluated below. The supplied total is $25\times0.15=3.75$ ML, and the final total is the same. The indium fraction is 0.030 in layer 1, 0.101 in layer 5, 0.134 in layer 10 and 0.149 in layer 25. Above the well it falls to 0.120 in layer 26, 0.049 in layer 30 and 0.005 in layer 40. The largest top-layer coverage is $y_{25}=0.747$, so gallium is available for every exchange. Of this coverage the fraction $R$ leaves the well, $0.80\times0.747=0.598$ ML, which is 15.9 % of 3.75 ML.

The centroid moves from layer 13 to layer 17, in agreement with $0.80/0.20=4$. In length this is

$$4\times0.28265\ \text{nm}=1.13\ \text{nm}=11.3\ \text{Å}.$$

The variance of the supply is $(N^2-1)/12=52$ ML², segregation adds $0.80/0.20^2=20$ ML², and the rms width grows from 7.2 to 8.5 ML. The shift should not be confused with the decay length of the tail. Writing $R^{\,n-N}$ as an exponential gives a decay length $-d_0/\ln R=1.27$ nm, or 4.48 ML. For $R$ near one, $-1/\ln R\approx1/(1-R)-\tfrac12$, whereas $R/(1-R)=1/(1-R)-1$, so the two lengths differ by about half a layer.

Two tests probe the claims behind these numbers. In the first, 30 layers were supplied with random indium fractions between 0 and 0.1, followed by 150 cap layers; at $R=0.80$ the shift was again 4.000000 ML. In the second, labelled indium atoms were exchanged at random on a lattice with 100 000 sites per layer, using the parameters of the example. Each atom was lifted with probability $R$ into any free gallium site, so this checks the counting and not the constancy of $R$. The 375 000 indium atoms rose by 4.014 ML on average, with a standard error of 0.007 ML. This lies 1.9 standard errors above 4, which is ordinary statistical scatter. The variance of the rise was 20.05 ML², against 20 from equation (11).

A thin cap reduces the shift. With 5 cap layers the top layer still holds 6.5 % of the indium, and equation (8) gives $4\times(1-0.065)=3.74$ ML. With 10 layers the shift is 3.91 ML, and with 20 layers 3.99 ML.

For the strain, the rough values $a_{\rm InAs}=0.6058$ nm, $C_{11}=119$ GPa and $C_{12}=54$ GPa give $\kappa=0.137$. The dilation raises the supplied and the final centroid alike by $\tfrac12\times0.28265\times0.137\times3.75=0.07$ nm. Letting the elastic constants vary linearly with composition changes the shift by about 0.1 pm, which is negligible here.

The site condition is more restrictive. For the rectangular well it reads $x_0\le(1-R)/(1-R^N)$, which is 0.201 for the same $R$ and $N$. Take $x_0=0.30$ and let exchanges stop when the arriving gallium is used up. The top layer receives 0.30, 0.54 and 0.732 in the first three layers, which lift 0.24, 0.432 and 0.586 ML. Layer 4 would then lift 0.709 ML, but the next layer brings 0.70 ML of gallium. From layer 4 to layer 24 each lift is therefore 0.70 ML, and the top layer is full from layer 5 to layer 25. In the cap, where gallium is plentiful, the full top layer supplies $0.8+0.8^2+\dots=4$ ML of lifts. Equation (7), which counts lifts whatever sets their number, gives

$$\frac{0.24+0.432+0.586+21\times0.70+4}{7.5}=2.66\ \text{ML}.$$

The total of 7.5 ML is still conserved, but the shift is a third smaller than $R/(1-R)$. The ceiling of one monolayer and the blocking rule belong to the model; how a real surface holds the excess indium is not described by it. A well of this composition and about 7 nm thickness is also near or beyond the Matthews–Blakeslee estimates of the critical thickness, roughly 3 nm uncapped and 8 nm capped, so relaxation, which the model omits, may intervene. For $x_0=0.15$ the same estimates are about 8.5 nm and 21 nm, above the 7.2 nm of the worked well; for a fraction of 0.18 the uncapped estimate falls to about 6.7 nm.

The constancy of $R$ is an assumption of the same weight. The derivative of $R/(1-R)$ is $1/(1-R)^2=25$ at $R=0.80$, so an error of 0.02 in $R$ moves the result by about half a layer: the shift is 3.55 ML for $R=0.78$ and 4.56 ML for $R=0.82$. If $R$ depends on the coverage, equations (6) and (7) survive with a different $R_n$ in each layer, but equation (8) does not. For the trial law $R=0.80-0.05\,y$, chosen for illustration, the total remains 3.75 ML and the shift falls to 3.40 ML. In a long well this law leads to a steady coverage with $0.15=(1-R)y$, hence $0.05y^2+0.20y=0.15$, $y=0.646$ and $R=0.768$. The corresponding shift is $0.768/0.232=3.3$ ML. The computed value is slightly larger because $R$ is higher where the coverage is lower, near the start of the well and in the cap.

Desorption breaks the conservation law itself. Let a fraction $\delta$ of the top-layer indium evaporate during each layer period, with gallium filling the vacated sites, and count completed layers as before. An atom buried after $j$ lifts has survived $j+1$ periods on top, so its probability is $(1-\delta)(1-R)\,q^j$ with $q=R(1-\delta)$. Summation over $j$ gives the fraction kept, and the normalized distribution $(1-q)q^j$ gives the mean rise of the remaining indium:

$$\text{kept}=\frac{(1-\delta)(1-R)}{1-q},\qquad \text{shift}=\frac{q}{1-q}. \tag{14}$$

The lost fraction is $1-\text{kept}=\delta/(1-q)$, because $1-q-(1-\delta)(1-R)=\delta$. Segregation thus multiplies the loss by the mean number of periods that an atom spends on top. To size $\delta$, take a desorption rate $\nu e^{-E/k_BT}$ with the rough values $E=2.5$ eV and $\nu=10^{13}$ s⁻¹, and growth at 1 ML/s, so that $\delta=1-\exp\left(-\nu e^{-E/k_BT}\times1\ \text{s}\right)$. At 500 °C this gives $\delta=0.05$ %, a loss of 0.25 % and a shift of 3.99 ML. At 600 °C, with $R$ held at 0.80, $\delta=3.6$ %, the loss is 16 % and the shift is 3.36 ML. The exponential makes these estimates sensitive to the barrier: at 600 °C the loss is 43 % and the shift 2.3 ML for $E=2.4$ eV, and 4.7 % and 3.8 ML for $E=2.6$ eV. The prefactor and $R$ matter as well: for $E=2.5$ eV the loss is 1.8 % with $\nu=10^{12}$ s⁻¹ and 69 % with $\nu=10^{14}$ s⁻¹, and 27 % for $R=0.9$ in a well dilute enough to meet the site condition. Since $T$ is not conserved here, the dilation term of equation (13) no longer cancels from the shift in length. The loss also depends on the bookkeeping: counting $j$ exposed periods instead of $j+1$ lowers the 16 % to 13 % and leaves the shift unchanged.

The parameters resemble those of InGaAs wells grown on GaAs by molecular beam epitaxy near 500 °C, where $R\approx0.8$ is a rough typical value and an indium fraction of 0.15 is ordinary. The assumption most open to doubt in a real well is a single constant $R$, since the exchange depends on temperature, growth rate and surface conditions; the small variations of $R$ tried above move the shift by 0.45 to 0.6 layer, or 0.13 to 0.17 nm, but they do not bound the uncertainty. The shift is 3.0 ML for $R=0.75$ and 5.7 ML for $R=0.85$, and for $x_0=0.15$ the site condition fails above $R\approx0.85$. An exchange probability proportional to the arriving gallium, $R(1-f_{n+1})$, lowers the shift to 2.4 ML. A two-way exchange, in which the two top layers reach mass-action equilibrium with constant 4, has the same tail ratio 0.80 but gives 3.0 ML in the dilute limit and 1.9 ML for $x_0=0.15$, so an $R$ read from the decay of the tail does not by itself fix the shift. Within the model, the indium can be centred at a chosen height by opening and closing the indium shutter $R/(1-R)$ layers early, about four in the example. This holds if the exchange is one-way as modelled, $R$ is known and constant, the cap is thick, desorption is negligible and the top layer never fills. It corrects the position of the indium but not the softened edges, and the electron and hole densities in the asymmetric well need a separate calculation. The numerical output below lists the main computed values.

## Computed values

```
supplied indium fraction x0 = 0.15, segregation fraction R = 0.80
well N = 25 layers, cap M = 100 layers
GaAs layer thickness d0 = 0.28265 nm; nominal well N*d0 = 7.066 nm
indium fraction in layer  1 = 0.03000
indium fraction in layer  5 = 0.10085
indium fraction in layer 10 = 0.13389
indium fraction in layer 25 = 0.14943
indium fraction in layer 26 = 0.11955
indium fraction in layer 30 = 0.04897
indium fraction in layer 40 = 0.00526
indium fraction in layer 50 = 0.00056
supplied total = 3.750000 ML, final total = 3.750000 ML
indium finally outside the nominal well = 15.94 %
largest top-layer coverage = 0.7472
centroid: supplied 13.0000, final 17.0000 (layer number)
centroid shift = 4.000000 ML; R/(1-R) = 4.000000 ML
centroid shift = 1.1306 nm = 11.306 angstrom
lifts per indium atom = 4.000000
decay length = 4.4814 ML = 1.2667 nm
variance: supplied 52.000, final 72.000 ML^2
rms width: supplied 7.211, final 8.485 ML
irregular supply: shift = 4.000000 ML
random lattice: 375000 indium atoms on 100000 sites per layer
random lattice: mean rise = 4.0136 +- 0.0073 ML
random lattice: variance of rise = 20.049 ML^2
cap  5 layers: shift = 3.7388 ML, top layer holds 6.529 %
cap 10 layers: shift = 3.9144 ML, top layer holds 2.139 %
cap 20 layers: shift = 3.9908 ML, top layer holds 0.230 %
rough lattice constants: GaAs 0.5653 nm, InAs 0.6058 nm
rough C11, C12: GaAs 119, 54 GPa; InAs 83, 45 GPa
layer dilation coefficient kappa = 0.1367
strained centroid height: supplied 3.6056 nm, final 4.7362 nm
dilation raises both centroids by 0.0724 nm
shift change from composition-dependent elasticity = -0.1224 pm
R = 0.78: shift = 3.5455 ML
R = 0.82: shift = 4.5556 ML
R falling by 0.05 at full coverage: total = 3.750000 ML, shift = 3.3954 ML
largest x0 with enough gallium = 0.2008
x0 = 0.30, exchanges blocked: total = 7.5000 ML, shift = 2.6610 ML
rough desorption barrier = 2.50 eV, prefactor = 1.0e+13 1/s
growth rate = 1.0 ML/s
500 C: top-layer indium desorbed per layer period = 0.0505 %
500 C: indium kept = 99.748 %, shift = 3.9899 ML
600 C: top-layer indium desorbed per layer period = 3.6482 %
600 C: indium kept = 84.082 %, shift = 3.3633 ML
```
